# Uniqueness of the Charge-Neutral Fermi Level with Charged Native Defects

A model of silicon-doped GaN at a growth temperature of 1300 K holds $10^{18}$ donors per cm³, electrons, holes, and gallium and nitrogen vacancies in six charge states. With Boltzmann carriers, used formally up to the band edges (Fermi-Dirac statistics would lower the first value to about $+3.4\times10^{20}$), its net charge density is $+4.3\times10^{20}\,e\,\mathrm{cm^{-3}}$ with the Fermi level at the valence-band edge and $-1.5\times10^{21}\,e\,\mathrm{cm^{-3}}$ at the conduction-band edge. Between them, exponentials of both signs compete, yet the charge vanishes at a single Fermi level, 2.448 eV above the valence band. The reason does not lie in the chosen energies.

## Setting and assumptions

Let $E_F$ be the Fermi level measured from the valence-band edge, $E_g$ the gap and $\beta=1/kT$. The charge density $\rho$ is in units of $e$ per volume, with $e>0$. The assumptions are:

1. **Carriers.** Electrons and holes follow Boltzmann statistics in parabolic bands.
2. **Open defects.** These exchange atoms with reservoirs at fixed chemical potentials. A defect of charge $q$ costs the free energy $F_q+qE_F$, has degeneracy $g_q$ and can occupy $N_s$ sites per volume. The term $qE_F$ arises because forming charge $+q$ delivers $q$ electrons to the reservoir at $E_F$; negative $q$ takes electrons from it.
3. **Conserved species.** Species $s$ has fixed total density $M_s$, spread over charge states with weights $g_q e^{-\beta(\epsilon_q+qE_F)}$. Examples are frozen-in vacancies and donors that may be neutral.
4. **Fixed charge.** Fully ionized dopants give a constant $Q$ of either sign.
5. **Independence.** Band edges, $F_q$, $\epsilon_q$ and chemical potentials depend neither on $E_F$ nor on the concentrations. Open defects are dilute.

**Theorem.** Under these assumptions

$$\rho(E_F)=p-n+\sum_q q\,c_q+\sum_s M_s\langle q\rangle_s+Q$$

has the slope

$$\frac{d\rho}{dE_F}=-\beta R,\qquad R=n+p+\sum_q q^2c_q+\sum_s M_s\,\mathrm{Var}_s(q)>0,$$

and $\rho(E_F)=0$ has exactly one real root.

## Three lemmas

**Lemma 1 (populations).** For dilute open defects $c_q=N_sg_qe^{-\beta(F_q+qE_F)}$. For the carriers

$$n=N_ce^{-\beta(E_g-E_F)},\qquad p=N_ve^{-\beta E_F},\qquad N_c=2\left(\frac{m_ekT}{2\pi\hbar^2}\right)^{3/2},$$

with $N_v$ given by the hole mass $m_h$ in place of $m_e$.

*Proof.* A site is either perfect, with weight 1, or holds a defect of charge $q$, with weight $w_q=g_qe^{-\beta(F_q+qE_F)}$. Independent sites give

$$c_q=N_s\frac{w_q}{1+\sum_{q'}w_{q'}}\approx N_sw_q,$$

with a relative error of order $\sum w_{q'}$.

For electrons, put $\varepsilon=E-E_g$. The density of states, both spins included, is $(2m_e/\hbar^2)^{3/2}\sqrt\varepsilon/2\pi^2$, so

$$n=e^{-\beta(E_g-E_F)}\,\frac{1}{2\pi^2}\left(\frac{2m_e}{\hbar^2}\right)^{3/2}\int_0^\infty\sqrt\varepsilon\,e^{-\beta\varepsilon}d\varepsilon.$$

The integral is $\frac{\sqrt\pi}{2}(kT)^{3/2}$. The numerical factor is then $2^{3/2}\sqrt\pi/4\pi^2=2/(2\pi)^{3/2}$, which gives $N_c$. Holes follow in the same way with energy counted downwards. ∎

**Lemma 2 (open charges).** An open defect contributes a non-positive slope, whatever the sign of its charge.

*Proof.* The exponent of $c_q$ has derivative $-\beta q$, so

$$\frac{d(qc_q)}{dE_F}=q(-\beta q)c_q=-\beta q^2c_q\le0.$$

One factor $q$ is the charge carried; the other is the number of electrons exchanged. Raising $E_F$ makes positive defects rarer and negative defects more numerous, and both changes lower $\rho$. Carriers fit the same rule: $dp/dE_F=-\beta p$ and $d(-n)/dE_F=-\beta n$. ∎

**Lemma 3 (conserved charges).** For a conserved species, $d\langle q\rangle/dE_F=-\beta\,\mathrm{Var}(q)\le0$.

*Proof.* Let $w_q=g_qe^{-\beta(\epsilon_q+qE_F)}$, $Z=\sum w_q$ and $A=\sum qw_q$, so that $\langle q\rangle=A/Z$. Since $dw_q/dE_F=-\beta qw_q$,

$$\frac{dA}{dE_F}=-\beta\sum_qq^2w_q,\qquad \frac{dZ}{dE_F}=-\beta A.$$

The quotient rule gives

$$\frac{d\langle q\rangle}{dE_F}=\frac{1}{Z}\frac{dA}{dE_F}-\frac{A}{Z^2}\frac{dZ}{dE_F}
=-\beta\left(\langle q^2\rangle-\langle q\rangle^2\right).$$

The bracket is the mean of $(q-\langle q\rangle)^2$ and cannot be negative. ∎

## Proof of the theorem

Adding the slopes gives $-\beta R$, because $Q$ is constant. Since $n$ and $p$ are positive at every finite $E_F$, $R>0$ and $\rho$ falls strictly. Two different roots are therefore impossible.

For existence, let $E_F\to-\infty$. Then $p\to\infty$ and $n\to0$. Negative open defects vanish, positive ones add non-negative charge, and conserved species add a bounded amount. Hence $\rho\to+\infty$. As $E_F\to+\infty$ the roles reverse and $\rho\to-\infty$. A continuous function that passes from positive to negative values has a zero. ∎

The slope formula was tested by finite differences on 200 random models. Each had open defects and a conserved species with charges from $-3$ to $+3$, carriers, and fixed charge of either sign. The largest relative discrepancy was $3.0\times10^{-7}$. This checks the algebra rather than a physical regime: about two thirds of these models lie far outside the dilute range, and the conserved species supplies more than 1% of $R$ in only 4 of them, so the variance term rests mainly on the proof of Lemma 3.

**Remark 1 (a second proof for open defects).** With no conserved species, set $x=e^{\beta E_F}>0$. A term of charge $q$ varies as $x^{-q}$. Multiplying $\rho=0$ by $x^m$, with $m$ the largest positive charge present, gives a polynomial. In ascending powers its coefficients are positive for positive charges, then comes $Q$, then they are negative. They change sign once whatever the sign of $Q$, and Descartes' rule gives one positive root.

Conserved species introduce denominators, and this sign pattern need not survive. For 60 sets of random integer coefficients that included one such species, Sturm's exact count gave one positive root each time.

**Remark 2 (where the root lies).** Because $\rho$ falls strictly, the root is inside the gap if and only if $\rho(0)>0>\rho(E_g)$. Otherwise it is still unique within the model, but Boltzmann statistics no longer describe the carriers there. They already fail within a few $kT$ of an edge: one $kT$ inside the gap the Fermi-Dirac density is 11% below the Boltzmann value.

With Fermi-Dirac occupation $f$, each band state obeys $df/dE_F=\beta f(1-f)>0$. Thus $n$ still rises, $p$ still falls, and $\rho$ still falls strictly. In $R$ the sum $n+p$ is replaced by $kT(dn/dE_F-dp/dE_F)$.

**Remark 3 (ordering of levels).** The proof does not use the order of the charge-transition levels. In the example the nitrogen vacancy is given no $2+$ state, which stands for the limit of strongly negative $U$, so it passes directly between $3+$ and $1+$ by construction. Equating $1.0+3E_F$ to $2.0+E_F$, in eV, places the change at 0.5 eV. Such negative-$U$ behaviour does not disturb uniqueness.

## Where uniqueness can fail

The independence of the energies in assumption 5 cannot be dropped in general. Diluteness can: with site filling, the sites of a sublattice form a conserved species whose perfect state has charge 0, and Lemma 3 applies. Consider acceptors of density $M$ whose ionized members attract one another in a mean-field sense. With ionized fraction $f$, acceptor level $E_A$ and attraction $a$ in units of $kT$,

$$\frac{f}{1-f}=e^{\beta(E_F-E_A)+af}.$$

Solving for $e^{\beta E_F}$ and inserting it into $n$ gives

$$\frac nM=\nu\frac{f}{1-f}e^{-af},\qquad \nu=\frac{N_c}{M}e^{-\beta(E_g-E_A)}.$$

Let the donor density be $1.5M$ and neglect holes. Neutrality reads

$$h(f)=f+\nu\frac{f}{1-f}e^{-af}=1.5.$$

Take $\nu=50$ and $a=10$. Then $h(0)=0$, $h(0.1)=2.14$, $h(0.5)=0.84$, and $h\to\infty$ as $f\to1$. The curve crosses 1.5 at least three times, and a numerical scan finds three solutions, at $f=0.043$, 0.27 and 0.995. The outer two are minima of the free energy. The middle one is a maximum and lies on the branch where $f$ falls as $E_F$ rises, so $\rho$ is no longer a single-valued function of $E_F$. The attraction between like charges is a device to break assumption 5, not a model of a known acceptor. With $a=0$ both terms of $h$ increase and one solution remains. The extra solutions come from an energy that changes with concentration.

## Doping response

**Corollary.** For fully ionized donors $Q=N_D$, with all other parameters held fixed,

$$\frac{d\ln n}{d\ln N_D}=\frac{N_D}{R}.$$

*Proof.* Along the neutral solution, $-\beta R\,dE_F+dN_D=0$, so $dE_F=kT\,dN_D/R$. Since $dn=\beta n\,dE_F$, it follows that $dn/dN_D=n/R$. Multiplication by $N_D/n$ gives the result. ∎

Suppose triply negative vacancies of density $c$ are the sole compensating centres and holes are negligible. Then $N_D=n+3c$ and $R=n+9c$. Eliminating $c=(N_D-n)/3$ gives $R=3N_D-2n$, and hence

$$\frac{d\ln n}{d\ln N_D}=\frac{1}{3-2n/N_D}.$$

The exponent is 1 without compensation and tends to $1/3$ when vacancies take nearly all the donor charge. The second limit also follows from the populations. Inserting $e^{\beta E_F}=(n/N_c)e^{\beta E_g}$ in $c$ gives

$$c=Kn^3,\qquad K=\frac{N_s}{N_c^3}e^{-\beta(F_{-3}-3E_g)},\qquad n+3Kn^3=N_D.$$

For large $N_D$ the cubic term dominates and $n\propto N_D^{1/3}$. Each added donor then mainly creates one third of a vacancy. The value $1/3$ belongs to Boltzmann carriers. In the GaN model below it is approached only as $n$ nears $N_c$: at $N_D=10^{19}$, $10^{20}$ and $10^{21}$ cm⁻³ the exponent is 0.43, 0.35 and 0.34 with Boltzmann carriers, but 0.40, 0.31 and 0.27 with Fermi-Dirac carriers and site filling.

## The GaN example

At 1300 K, $kT=0.1120$ eV. The model has $E_g=2.8$ eV, $N_c=2.025\times10^{19}$ cm⁻³, $N_s=4.4\times10^{22}$ cm⁻³ and $F_{-3}=8.9$ eV for the gallium vacancy. The root is $E_F=2.448$ eV, so the free energy of the triply negative vacancy is $8.9-3(2.448)=1.556$ eV and

$$c\approx4.4\times10^{22}\,e^{-1.556/0.1120}\approx4.1\times10^{16}\ \mathrm{cm^{-3}}.$$

The electron density is $8.76\times10^{17}$ cm⁻³. The charge balance, in units of $10^{17}$ cm⁻³, is

$$8.764+3(0.411)+2(0.001)\approx10.0,$$

which equals the donor density. Nitrogen vacancies and holes are negligible. The vacancies take about 12% of the donor charge. Their part in the response is larger because charge enters squared:

$$R\approx8.764+9(0.411)+4(0.001)\approx12.47$$

in the same units. The exponent is therefore $10/12.47=0.80$. At $N_D=10^{17}$ and $10^{19}$ cm⁻³ it is 0.996 and 0.43, with $n=9.98\times10^{16}$ and $3.3\times10^{18}$ cm⁻³.

Strict decrease does not mean steep decrease. Between $E_F=1.4$ and 2.1 eV, $\rho$ falls merely from $1.001\times10^{18}$ to $0.961\times10^{18}\,e\,\mathrm{cm^{-3}}$. There the constant donor charge dominates and few mobile charges respond.

## Screening and local neutrality

The slope also decides whether neutrality can hold locally. An electrostatic potential $\phi$ lowers the electron bands by $e\phi$, so the Fermi level measured from the local valence edge is $E_F+e\phi$. Poisson's equation for small $\phi$ becomes

$$\phi''=-\frac{e}{\varepsilon}\rho(E_F+e\phi)\approx\frac{e^2\beta R}{\varepsilon}\phi=\frac{\phi}{\lambda^2},\qquad
\lambda=\sqrt{\frac{\varepsilon kT}{e^2R}},$$

where $\varepsilon$ is the permittivity. Since $R>0$, a disturbance decays instead of oscillating. With relative permittivity 8.9, $\lambda=6.65$ nm. A solution of the nonlinear equation with $10^{-5}$ V at the surface fell to 0.3679 of that value at this depth, in agreement with $e^{-1}$. For surface potentials small against $kT/e$, neutrality thus describes the interior of uniformly doped layers much thicker than $\lambda$. Larger band bending depletes a wider region: in this model, depleting potentials of 0.1, 0.5 and 1 V leave a charge above 10% of $N_D$ to depths of about 17, 33 and 43 nm, and the layer must be thick compared with these. The value 6.65 nm assumes immobile donors (if the ionized donors also redistributed, $N_D$ would add to $R$ and $\lambda$ would be 4.95 nm) and vacancies that have time to equilibrate. If they are frozen in place, the electrons still screen: $R$ falls to about $n$, and $\lambda$ rises to about $6.65\sqrt{12.47/8.76}\approx7.9$ nm.

## Size of the neglected effects

Each effect is added alone to the growth model, at fixed donor density, so the shifts need not add.

**Statistics and site filling.** Fermi-Dirac carriers lower $n$ by 0.5%, to $8.72\times10^{17}$ cm⁻³. At given $n$ they require a slightly higher Fermi level, which favours vacancies. Vacancies fill about $10^{-6}$ of the gallium sites.

**Free-energy error.** Lowering all gallium-vacancy free energies by 0.2 eV gives $n=6.7\times10^{17}$ cm⁻³; raising them by 0.2 eV gives $9.7\times10^{17}$ cm⁻³.

**Interaction between charges.** In Debye-Hückel theory, the screening cloud changes the potential at a charge $qe$ by

$$\frac{qe}{4\pi\varepsilon}\lim_{r\to0}\frac{e^{-r/\lambda}-1}{r}=-\frac{qe}{4\pi\varepsilon\lambda}.$$

Building up the charge from zero at fixed $\lambda$ supplies a factor $1/2$, so the energy falls by $q^2e^2/8\pi\varepsilon\lambda$. For charge 3 this is 0.110 eV at first and 0.115 eV after $\lambda$ is made self-consistent. With the same lowering applied to electrons and holes ($q=\mp1$), $n$ becomes $8.1\times10^{17}$ cm⁻³; lowering the defects alone would give $7.6\times10^{17}$ cm⁻³. These values leave the ionized donors out of the cloud; if they screen as well, the shift for charge 3 is 0.15 eV and $n$ is $7.8\times10^{17}$ cm⁻³. The shift is about $kT$, so this linear theory is a rough estimate. At fixed $\lambda$ the theorem applies, but the self-consistent problem violates assumption 5 and its uniqueness is not proved here.

**Donor-vacancy pairs.** A donor beside a triply negative vacancy forms a centre of charge $-2$. Donors then form a conserved species with charges $+1$ and $-2$, so the theorem still holds. With 12 neighbouring sites, binding energies of 0.3, 0.6 and 0.9 eV give $n=8.76$, 8.72 and $8.18\times10^{17}$ cm⁻³. Point charges 0.32 nm apart in the bulk dielectric would bind by 1.52 eV and give $2.9\times10^{17}$ cm⁻³. That estimate is crude at atomic distances and the result is sensitive to it: bindings of 1.45, 1.30 and 1.10 eV give 3.5, 4.8 and $6.8\times10^{17}$ cm⁻³. Pairing outweighs the other growth corrections sized here only if the binding exceeds about 1.1 eV, and the actual binding is not determined here.

**Neutral donors.** Take a donor level $E_D$ lying 0.03 eV below the conduction edge, with spin degeneracy 2. The ratio of neutral to ionized donors is

$$2e^{\beta(E_F-E_D)}=2\frac{n}{N_c}e^{0.03/0.1120}\approx2(0.0433)(1.31)=0.113$$

at the original $n$. Let $y=n/(10^{18}\ \mathrm{cm^{-3}})$. The ratio is $0.129y$, and the vacancy charge is $0.183y^3$, since $3c=0.123$ at $y=0.876$. Neutrality becomes

$$y+0.183y^3=\frac{1}{1+0.129y},$$

with solution $y\approx0.81$, a reduction of about 8%.

The two lines of the numerical output labelled "donor level 0.03 eV deep" do not describe this donor. The energy of its neutral state was entered there with the wrong sign, which puts the level far below the valence band, where the donor keeps its electron. Their values, $3.4\times10^{14}$ and $3.0\times10^{-31}$ cm⁻³, must be disregarded; the estimates here replace them.

**Cooling.** Suppose the vacancy total is frozen in, the layer is cooled to 300 K, where the model gap is 3.4 eV, and all donors stay ionized. Then $n$ remains $8.76\times10^{17}$ cm⁻³, because nearly all vacancies were already triply charged.

With the same 0.03 eV donor level, $N_c$ scales as $T^{3/2}$ to $2.2\times10^{18}$ cm⁻³ and $kT=0.0259$ eV. The neutral-to-ionized ratio is then about $2.8y$ with Boltzmann carriers, and the frozen vacancies hold a charge of 0.124. Neutrality,

$$y+0.124=\frac{1}{1+2.8y},$$

gives $y\approx0.37$. For isolated donors of this depth, incomplete ionization would thus more than halve the electron density at the temperature of use. At $10^{18}$ cm⁻³ the donors are not isolated, however. With mass 0.2 and permittivity 8.9 the Bohr radius is $a=2.35$ nm and $aN_D^{1/3}=0.235$, close to the Mott criterion of about 0.26. A hydrogenic donor with Debye screening by $3.7\times10^{17}$ electrons per cm³ at 300 K binds by roughly 0.014 eV instead of 0.034 eV. With that depth the same equation gives $y\approx0.46$, so a fixed isolated level overstates the loss of electrons, and this close to the Mott density neither value is more than a rough guide. At growth the screened depth of about 0.015 eV changes $y$ only from 0.81 to 0.82.

## Relation to real layers

Growth near 1300 K and silicon densities near $10^{18}$ cm⁻³ are ordinary for vapour-phase GaN. The gap, masses and free energies are rough model values. The triply negative vacancy costs 0.5 eV with the Fermi level at the conduction edge, a low value chosen to make compensation visible. A higher cost brings $n$ towards $N_D$, as the 0.2 eV shift shows.

Real layers also contain other compensating centres, among them carbon and vacancy complexes with impurities. A small density of fixed, singly charged acceptors reduces $Q$, and by the corollary it lowers $n$ by $n/R=8.76/12.47=0.70$ electron per acceptor. For example, $10^{17}$ cm⁻³ of them would remove roughly $7\times10^{16}$ electrons per cm³ at growth; the rest of their charge is offset by fewer vacancies. Incomplete equilibration at the growing surface can break the assumed vacancy populations altogether, and its effect is not sized here. If the vacancy total is instead fixed by kinetics while its charge states equilibrate, Lemma 3 applies and the neutral Fermi level remains unique.

## Table of computed values

```
growth temperature 1300 K, kT = 0.1120 eV, gap 2.8 eV
masses: electron 0.2, hole 1.5 m_e; permittivity 8.9
Nc = 2.025e+19, Nv = 4.159e+20 cm^-3
sites 4.4e+22, donors 1.0e+18 cm^-3
V_Ga charge +0: free energy at EF=0 5.0 eV
V_Ga charge -1: free energy at EF=0 5.8 eV
V_Ga charge -2: free energy at EF=0 7.1 eV
V_Ga charge -3: free energy at EF=0 8.9 eV
V_N charge +1: free energy at EF=0 2.0 eV
V_N charge +3: free energy at EF=0 1.0 eV
slope test, worst relative error: 3.0e-07 (200 cases)
Sturm test: 60 cases, positive roots in each: [1]
cooperative acceptor: 3 solutions; without attraction: 1
EF = 0.0 eV: rho = +4.344e+20 e cm^-3
EF = 0.7 eV: rho = +1.804e+18 e cm^-3
EF = 1.4 eV: rho = +1.001e+18 e cm^-3
EF = 2.1 eV: rho = +9.609e+17 e cm^-3
EF = 2.8 eV: rho = -1.541e+21 e cm^-3
root EF = 2.4482 eV; below conduction edge 0.3518 eV
that distance in kT: 3.14
n = 8.7638e+17, p = 1.34e+11 cm^-3
n from cubic equation = 8.7655e+17 cm^-3
V_Ga charge -3: 4.112e+16 cm^-3
V_Ga charge -2: 1.262e+14 cm^-3
V_Ga charge -1: 4.462e+09 cm^-3
V_Ga charge +0: 1.818e+03 cm^-3
V_N total: 2.5e+05 cm^-3
n+p+sum q^2 c = 1.2470e+18 cm^-3
slope of rho at root = -1.113e+19 e cm^-3 per eV
ND 1e+17: EF 2.205 eV, n 9.982e+16 cm^-3, dln n/dln ND 0.996
ND 1e+18: EF 2.448 eV, n 8.764e+17 cm^-3, dln n/dln ND 0.802
ND 1e+19: EF 2.597 eV, n 3.316e+18 cm^-3, dln n/dln ND 0.428
screening length = 6.65 nm; Poisson decay there 0.3679
Neglected effects: n in cm^-3 when each is included
Fermi-Dirac carriers: 8.7237e+17
V_Ga site filling: 9.4e-07 (fraction)
donor level 0.03 eV deep: 3.429e+14
V_Ga free energy -0.2 eV: 6.702e+17; +0.2 eV: 9.717e+17
Debye-Hueckel, first estimate for charge 3: 0.110 eV
Debye-Hueckel, self-consistent: 0.115 eV, n = 8.078e+17
pair distance 0.32 nm, neighbour sites 12
point-charge pair binding: 1.52 eV
binding for pairs = lone vacancies (all donors free): 0.92 eV
pair binding 0.30 eV: n = 8.760e+17
pair binding 0.60 eV: n = 8.715e+17
pair binding 0.90 eV: n = 8.176e+17
pair binding 1.52 eV: n = 2.897e+17
cooled to 300 K, gap 3.4 eV, donors ionized: 8.762e+17
cooled, donor level 0.03 eV deep: 3.002e-31
```
